# Why an Arrhenius slope misplaces the subgap density in energy: verification in Python

```python
"""
Result under test: at fixed gate voltage the Arrhenius slope of a thin-film
transistor is  E_A = u - T du/dT,  not the separation u = E_C - E_F itself, and
    T du/dT = T N_T / (D + c).
u    depth of the Fermi level below the band edge (eV)
N    electrons per volume in subgap states and band (cm^-3)
D    -dN/du at fixed T, the thermally broadened density (cm^-3 eV^-1)
N_T  dN/dT at fixed u;  c = C/(q^2 t), gate capacitance as a density
The gate balance is V = -u + N(u,T)/c (volts, constant offset dropped).
The measurement is simulated by solving this balance at nearby temperatures
and counting band electrons with Fermi statistics; the conductance is taken
proportional to that count (constant mobility) and divided by T^1.5.
A spectrum is a pair (energies from the band edge, states per volume).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

KB = sc.k / sc.e
T0 = 300.0
KT = KB * T0

# Model film: round parameters
FILM_CM, OXIDE_CM = 10e-7, 100e-7
KAPPA_OXIDE, KAPPA_FILM = 3.9, 10.0
TAIL_G, TAIL_E = 2e19, 0.020
DEEP_G, DEEP_E = 2e18, 0.100
MASS = 0.34
EPS0_CM = sc.epsilon_0 / 100
CAP = KAPPA_OXIDE * EPS0_CM / OXIDE_CM
C_GATE = CAP / (sc.e * FILM_CM)


def nodes(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (high - low) * x + 0.5 * (high + low), 0.5 * (high - low) * w


def subgap(density):
    energy, weight = nodes(-1.5, 0.0, 400)
    return energy, weight * density(energy)


def join(first, second):
    return tuple(np.concatenate(pair) for pair in zip(first, second))


root_e, root_w = nodes(0.0, np.sqrt(1.3), 200)
band_coeff = (2 * MASS * sc.m_e * sc.e / sc.hbar**2)**1.5 / (2*np.pi**2) * 1e-6
BAND = (root_e**2, root_w * 2 * root_e**2 * band_coeff)


def film_density(energy):
    return TAIL_G * np.exp(energy / TAIL_E) + DEEP_G * np.exp(energy / DEEP_E)


FILM = join(subgap(film_density), BAND)


def electrons(u, temp, spec):
    return np.sum(spec[1] * expit(-(spec[0] + u) / (KB * temp)))


def broadened(u, temp, spec):
    x = (spec[0] + u) / (KB * temp)
    return np.sum(spec[1] * expit(x) * expit(-x)) / (KB * temp)


def heating_rate(u, temp, spec):
    x = (spec[0] + u) / (KB * temp)
    return np.sum(spec[1] * expit(x) * expit(-x) * x) / temp


def shift_formula(u, spec, c=C_GATE, temp=T0):
    return temp * heating_rate(u, temp, spec) / (broadened(u, temp, spec) + c)


def gate(u, temp, spec, c=C_GATE):
    return -u + electrons(u, temp, spec) / c


def solve_depth(volt, temp, spec, c=C_GATE):
    return brentq(lambda u: gate(u, temp, spec, c) - volt, 0.001, 1.2,
                  xtol=1e-15, rtol=1e-15)


def log_cond(volt, temp, spec, c=C_GATE):
    u = solve_depth(volt, temp, spec, c)
    return np.log(electrons(u, temp, BAND)) - 1.5 * np.log(temp)


def arrhenius(volt, spec, c=C_GATE, drift=0.0, step=0.5):
    """Slope at T0; drift is an affinity change in eV/K."""
    hot, cold = T0 + step, T0 - step
    rise = (log_cond(volt + drift * step, hot, spec, c)
            - log_cond(volt - drift * step, cold, spec, c))
    return -rise / (1 / (KB * hot) - 1 / (KB * cold))


def extract(u, spec, c=C_GATE, step=5e-4):
    """Densities from the Arrhenius slope and from one isotherm."""
    v_hi, v_lo = gate(u - step, T0, spec, c), gate(u + step, T0, spec, c)
    s_arr = -(arrhenius(v_hi, spec, c) - arrhenius(v_lo, spec, c)) / (v_hi-v_lo)
    s_iso = KT * (log_cond(v_hi, T0, spec, c)
                  - log_cond(v_lo, T0, spec, c)) / (v_hi - v_lo)
    return c * (1 / s_arr - 1), c * (1 / s_iso - 1)


# Band electrons against the closed effective density of states
n_c = 2 * (2*np.pi * MASS * sc.m_e * sc.k * T0 / sc.h**2)**1.5 * 1e-6
assert abs(electrons(0.4, T0, BAND) / (n_c * np.exp(-0.4 / KT)) - 1) < 1e-5

# Pinned Fermi level: slope equals the true depth
pin = [np.log(electrons(0.3, t, BAND) / t**1.5) for t in (299.5, 300.5)]
pinned = -(pin[1] - pin[0]) / (1 / (KB * 300.5) - 1 / (KB * 299.5))
assert abs(pinned - 0.3) < 1e-4

# One untruncated exponential: closed forms against solved gate balance
e_exp, w_exp = nodes(-2.0, 1.5, 700)
EXPO = (e_exp, w_exp * DEEP_G * np.exp(e_exp / DEEP_E))
a = KT / DEEP_E
closed_n = DEEP_G * DEEP_E * np.exp(-0.3/DEEP_E) * np.pi*a / np.sin(np.pi*a)
assert abs(electrons(0.3, T0, EXPO) / closed_n - 1) < 1e-6
full_shift = DEEP_E * (1 - np.pi * a / np.tan(np.pi * a))
low_t_shift = np.pi**2 / 3 * KT**2 / DEEP_E
d_exp = closed_n / DEEP_E
exp_slope = arrhenius(gate(0.3, T0, EXPO), EXPO)
exp_shift = 0.3 - exp_slope
assert abs(exp_shift - full_shift * d_exp / (d_exp + C_GATE)) < 5e-5
# Low-temperature form, tested at 60 K on the solved Fermi level
v60 = gate(0.3, 60.0, EXPO)
move60 = 60 * (solve_depth(v60, 60.5, EXPO) - solve_depth(v60, 59.5, EXPO))
d60 = broadened(0.3, 60.0, EXPO)
law60 = np.pi**2 / 3 * (KB * 60)**2 / DEEP_E * d60 / (d60 + C_GATE)
assert abs(move60 / law60 - 1) < 0.01

# Weak gate term: rigid displacement of the extracted curve
C_WEAK = 1e14
weak_slope = arrhenius(gate(0.3, T0, EXPO, C_WEAK), EXPO, C_WEAK)
weak_app, _ = extract(0.3, EXPO, C_WEAK)
rigid_ratio = weak_app / broadened(weak_slope, T0, EXPO)
assert abs(rigid_ratio / np.exp(-full_shift / DEEP_E) - 1) < 5e-3

# Cause and sign: flat density, and density falling towards the band
FLAT = join(subgap(lambda e: 1e18 + 0 * e), BAND)
HUMP = join(subgap(lambda e: 1e18 * np.exp(-(e + 0.55)**2 / 0.02)), BAND)
flat_shift = 0.4 - arrhenius(gate(0.4, T0, FLAT), FLAT)
hump_shift = 0.4 - arrhenius(gate(0.4, T0, HUMP), HUMP)
assert abs(flat_shift) < 1e-4
assert hump_shift < -0.005
assert abs(hump_shift - shift_formula(0.4, HUMP)) < 1e-4

# All charge in the band, weak gate term: raw slope vanishes
raw_slope = arrhenius(gate(0.2, T0, BAND, C_WEAK), BAND, C_WEAK) + 1.5 * KT
assert abs(raw_slope) < 1e-3

# Example film
rows, slope_errors = [], []
v_ref = gate(0.40, T0, FILM)
for u in (0.40, 0.35, 0.30, 0.25, 0.20, 0.15):
    volt = gate(u, T0, FILM)
    e_a = arrhenius(volt, FILM)
    delta = shift_formula(u, FILM)
    slope_errors.append(abs(e_a - (u - delta)))
    d_true = broadened(u, T0, FILM)
    d_app, d_iso = extract(u, FILM)
    h = 5e-4
    jac = 1 - (shift_formula(u+h, FILM) - shift_formula(u-h, FILM)) / (2*h)
    assert abs((d_app + C_GATE) * jac / (d_true + C_GATE) - 1) < 0.015
    assert abs(d_iso / d_true - 1) < 0.01
    rows.append((u, volt - v_ref, e_a, u - e_a, jac, film_density(-u),
                 d_true, d_app, d_iso, broadened(e_a, T0, FILM)))
assert max(slope_errors) < 5e-4

# Finite-range Arrhenius fit at the gate voltage where u(300 K) = 0.30 eV
v30 = gate(0.30, T0, FILM)
temps = np.arange(260.0, 341.0, 10.0)
inv = 1 / (KB * temps)
logs = np.array([log_cond(v30, t, FILM) for t in temps])
fit = np.polyfit(inv, logs, 1)
resid = logs - np.polyval(fit, inv)
r2_gap = np.sum(resid**2) / np.sum((logs - logs.mean())**2)
log_pref = fit[1] - np.log(n_c / T0**1.5)
tangent_pref = -shift_formula(0.30, FILM) / KT
assert abs(log_pref - tangent_pref) < 0.1
assert r2_gap < 1e-3

# Neglected effects
drift = 1e-4
drift_effect = arrhenius(v30, FILM, drift=drift) - arrhenius(v30, FILM)
gate_share = C_GATE / (C_GATE + broadened(0.30, T0, FILM))
assert abs(drift_effect - T0 * drift * gate_share) < 5e-4
drain_effect = arrhenius(v30 - 0.005, FILM) - arrhenius(v30, FILM)


def film_drop(u):
    return (sc.e * electrons(u, T0, FILM) * FILM_CM**2
            / (2 * KAPPA_FILM * EPS0_CM))


def screening_nm(u):
    return 1e7 * np.sqrt(KAPPA_FILM*EPS0_CM / (sc.e*broadened(u, T0, FILM)))


field = sc.e * electrons(0.15, T0, FILM) * FILM_CM / (KAPPA_OXIDE * EPS0_CM)

print(f"film {FILM_CM*1e7:.0f} nm, oxide {OXIDE_CM*1e7:.0f} nm, T {T0:.0f} K")
print(f"permittivity: oxide {KAPPA_OXIDE}, film {KAPPA_FILM}")
print(f"tail: {TAIL_G:.1e} cm^-3 eV^-1, slope energy {TAIL_E*1e3:.0f} meV")
print(f"deep: {DEEP_G:.1e} cm^-3 eV^-1, slope energy {DEEP_E*1e3:.0f} meV")
print(f"band mass {MASS} m_e, N_C = {n_c:.3e} cm^-3")
print(f"kT = {KT*1e3:.2f} meV")
print(f"C = {CAP*1e9:.2f} nF/cm^2, c = {C_GATE:.3e} cm^-3 eV^-1")
print("-- single exponential (deep one), u = 0.30 eV")
print(f"a = kT/E_d = {a:.4f}")
print(f"displacement, gate term negligible: {full_shift*1e3:.2f} meV")
print(f"its low-temperature form at 300 K: {low_t_shift*1e3:.2f} meV")
print(f"D = {d_exp:.3e} cm^-3 eV^-1, D/(D+c) = {d_exp/(d_exp+C_GATE):.4f}")
print(f"simulated displacement with this gate: {exp_shift*1e3:.2f} meV")
print(f"rigid case: extracted/true at same energy = {rigid_ratio:.4f}")
print("-- sign and limits (u - E_A)")
print(f"pinned Fermi level at 0.30 eV: slope {pinned:.5f} eV")
print(f"flat subgap density plus band, u = 0.40 eV: {flat_shift*1e3:.4f} meV")
print(f"density falling to band, u = 0.40 eV: {hump_shift*1e3:.2f} meV")
print(f"all charge in band, u = 0.20 eV: raw slope {raw_slope*1e3:.3f} meV")
print("-- film: u eV | V from first row, V | E_A eV | u-E_A meV | J")
for r in rows:
    print(f"{r[0]:.2f} | {r[1]:.4f} | {r[2]:.4f} | {r[3]*1e3:.2f} | {r[4]:.3f}")
print("-- densities, 1e17 cm^-3 eV^-1:")
print("u eV | g(u) | D(u) | D_app | D isothermal | D at depth E_A")
for r in rows:
    print(f"{r[0]:.2f} | " + " | ".join(f"{x/1e17:.3f}" for x in r[5:]))
print("-- fit 260-340 K at gate voltage of u(300 K) = 0.30 eV")
for t in (260.0, 300.0, 340.0):
    print(f"u({t:.0f} K) = {solve_depth(v30, t, FILM):.4f} eV")
print(f"fitted slope {fit[0]*-1:.4f} eV, 1 - R^2 = {r2_gap:.2e}")
print(f"largest residual in ln G: {np.max(np.abs(resid)):.4f}")
print(f"fitted prefactor / true prefactor = {np.exp(log_pref):.3f}")
print(f"tangent prediction of that ratio = {np.exp(tangent_pref):.3f}")
print("-- neglected effects")
print(f"largest gap, E_A to u - T du/dT: {max(slope_errors)*1e3:.3f} meV")
print(f"drop across film, u = 0.30, 0.15 eV: {film_drop(0.30)*1e3:.2f}, "
      f"{film_drop(0.15)*1e3:.2f} mV")
print(f"screening length, same u: {screening_nm(0.30):.1f}, "
      f"{screening_nm(0.15):.1f} nm")
print(f"affinity drift {drift*1e3:.1f} meV/K: E_A +{drift_effect*1e3:.2f} meV")
print(f"drain bias 10 mV (mean 5 mV): E_A +{drain_effect*1e3:.2f} meV")
print(f"T^1.5 left in G: E_A +{1.5*KT*1e3:.2f} meV")
print(f"prefactor wrong by 2: u shifts {KT*np.log(2)*1e3:.2f} meV")
print(f"largest oxide field: {field/1e6:.4f} MV/cm")
print("tests ok")
```

Running it gives:

```
film 10 nm, oxide 100 nm, T 300 K
permittivity: oxide 3.9, film 10.0
tail: 2.0e+19 cm^-3 eV^-1, slope energy 20 meV
deep: 2.0e+18 cm^-3 eV^-1, slope energy 100 meV
band mass 0.34 m_e, N_C = 4.975e+18 cm^-3
kT = 25.85 meV
C = 34.53 nF/cm^2, c = 2.155e+17 cm^-3 eV^-1
-- single exponential (deep one), u = 0.30 eV
a = kT/E_d = 0.2585
displacement, gate term negligible: 23.02 meV
its low-temperature form at 300 K: 21.99 meV
D = 1.114e+17 cm^-3 eV^-1, D/(D+c) = 0.3408
simulated displacement with this gate: 7.85 meV
rigid case: extracted/true at same energy = 0.7944
-- sign and limits (u - E_A)
pinned Fermi level at 0.30 eV: slope 0.30000 eV
flat subgap density plus band, u = 0.40 eV: 0.0132 meV
density falling to band, u = 0.40 eV: -16.29 meV
all charge in band, u = 0.20 eV: raw slope 0.284 meV
-- film: u eV | V from first row, V | E_A eV | u-E_A meV | J
0.40 | 0.0000 | 0.3962 | 3.76 | 1.034
0.35 | 0.0624 | 0.3441 | 5.92 | 1.056
0.30 | 0.1330 | 0.2900 | 9.98 | 1.119
0.25 | 0.2181 | 0.2298 | 20.24 | 1.333
0.20 | 0.3346 | 0.1516 | 48.36 | 1.822
0.15 | 0.5509 | 0.0562 | 93.78 | 1.765
-- densities, 1e17 cm^-3 eV^-1:
u eV | g(u) | D(u) | D_app | D isothermal | D at depth E_A
0.40 | 0.366 | 0.410 | 0.327 | 0.410 | 0.426
0.35 | 0.604 | 0.679 | 0.529 | 0.679 | 0.721
0.30 | 0.996 | 1.137 | 0.788 | 1.138 | 1.265
0.25 | 1.642 | 1.996 | 0.960 | 1.996 | 2.595
0.20 | 2.716 | 4.109 | 1.282 | 4.110 | 11.705
0.15 | 4.573 | 12.218 | 5.985 | 12.234 | 235.678
-- fit 260-340 K at gate voltage of u(300 K) = 0.30 eV
u(260 K) = 0.2989 eV
u(300 K) = 0.3000 eV
u(340 K) = 0.3017 eV
fitted slope 0.2899 eV, 1 - R^2 = 1.66e-05
largest residual in ln G: 0.0072
fitted prefactor / true prefactor = 0.675
tangent prediction of that ratio = 0.680
-- neglected effects
largest gap, E_A to u - T du/dT: 0.060 meV
drop across film, u = 0.30, 0.15 eV: 1.01, 6.24 mV
screening length, same u: 69.7, 21.3 nm
affinity drift 0.1 meV/K: E_A +19.64 meV
drain bias 10 mV (mean 5 mV): E_A +3.67 meV
T^1.5 left in G: E_A +38.78 meV
prefactor wrong by 2: u shifts 17.92 meV
largest oxide field: 0.0320 MV/cm
tests ok
```
